# Schwinger's Momentum-Space Coulomb Green Function, Separated by Number of Potentials: test program

```python
"""
Schwinger's momentum-space Coulomb Green function (nonrelativistic, Hartree units).

H = p^2/2 - Z/r, G = 1/(E-H), E = -p0^2/2, nu = Z/p0, a = p^2 + p0^2,
q = |p-p'|, sigma = 4 p0^2 q^2/(a a') = 2 - 2 cos(omega).
Claim: G = G0 + G0 V G0 + M, with the many-potential part
  M = G0 V G V G0 = -(8 p0^3 nu^2/pi^2) S/(a^2 a'^2),
  S = integral_0^1 rho^(-nu) / ((1-rho)^2 + rho sigma) d rho    (Re nu < 1),
and S continued to Re nu < N+1 by splitting off N pole terms.
Each part is averaged over sources r^l exp(-beta r) Y_lm and compared with
matrix resolvents computed in a coordinate-space Laguerre basis.
"""
import numpy as np
from math import factorial
from scipy import constants
from scipy.integrate import quad
from scipy.special import (eval_chebyu, eval_genlaguerre, eval_legendre,
                           gammaln, roots_genlaguerre, spherical_jn)

PI = np.pi


def gauss(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def shell_sum(sigma, nu, n_poles):
    """S(nu): rho integral with rho = exp(-y), trapezoidal rule in log(y)."""
    sigma = np.asarray(sigma)
    u_prev, u = np.zeros_like(sigma), np.ones_like(sigma)
    poles = 0
    for n in range(1, n_poles + 1):
        poles = poles + u / (n - nu)
        u, u_prev = (2 - sigma) * u - u_prev, u
    step = 0.25
    start = 0.5 * np.log(np.min(np.abs(sigma))) - 24
    stop = np.log(40 / (n_poles + 1 - np.real(nu)))
    total = 0
    for y in np.exp(np.arange(start, stop, step)):
        total = total + (y * np.exp((nu - n_poles) * y)
                         * (u - np.exp(-y) * u_prev)
                         / (4 * np.sinh(y / 2)**2 + sigma))
    return poles + step * total


def two_potential_sum(sigma):
    """(pi - omega)/(2 sin omega), the value of S at nu = 0."""
    half = np.arccos(np.sqrt(sigma) / 2)
    return half / np.sin(2 * half)


def momentum_terms(Z, E, beta, n_poles):
    """Source averages of the zero, one, two and many terms for l = 0, 1, 2."""
    p0 = np.sqrt(-2 * E)
    nu = Z / p0
    x, w = np.polynomial.legendre.leggauss(44)
    p_line = beta * (1 + x) / (1 - x)
    w_line = w * 2 * beta / (1 - x)**2
    s, ws = gauss(30, 0, 1)
    t = (1 - s**3)[:, None]                    # t = p'/p, other half by symmetry
    wt = (3 * s**2 * ws)[:, None]
    v, wv = gauss(36, 0, 1)
    low, high = 3 * np.log(s)[:, None], np.log(1 + t)
    kappa = np.exp(low + (high - low) * v)     # kappa = q/p
    cosine = (1 + t**2 - kappa**2) / (2 * t)
    w_angle = kappa**2 / t * (high - low) * wv
    p = p_line[:, None, None]
    pp = p * t
    a, ap = p**2 + p0**2, pp**2 + p0**2
    q2 = (p * kappa)**2
    sigma = 4 * p0**2 * q2 / (a * ap)
    measure = (w_line[:, None, None] * 2 * p * wt * p**2 * pp**2
               * 2 * PI * w_angle)
    front = -8 * p0**3 * nu**2 / PI**2 / (a * ap)**2
    kernels = [-2 * Z / (PI**2 * q2 * a * ap),
               front * two_potential_sum(sigma),
               front * shell_sum(sigma, nu, n_poles)]
    rows = []
    for l in range(3):
        norm = np.sqrt((2 * beta)**(2 * l + 3) / factorial(2 * l + 2))

        def source(k):
            return (norm * np.sqrt(2 / PI) * 2 * beta * (2 * k)**l
                    * factorial(l + 1) / (beta**2 + k**2)**(l + 2))
        zero = np.sum(w_line * p_line**2 * source(p_line)**2
                      / (E - p_line**2 / 2))
        weight = measure * source(p) * source(pp) * eval_legendre(l, cosine)
        rows.append([zero] + [np.sum(weight * k) for k in kernels])
    return np.array(rows)


def resolvent_terms(Z, E, beta, l, size=45):
    """The same averages from matrices of T and V in coordinate space."""
    alpha = 2 * l + 2
    k = np.arange(size)[:, None]
    x, w = roots_genlaguerre(size + 4, 2 * l)
    norm = np.exp(0.5 * (gammaln(k + 1) - gammaln(k + alpha + 1)))
    lag = eval_genlaguerre(k, float(alpha), x)
    dlag = np.where(k > 0, -eval_genlaguerre(np.maximum(k - 1, 0),
                                             float(alpha + 1), x), 0.0)
    f = norm * x * lag
    df = norm * ((l + 1 - x / 2) * lag + x * dlag)
    assert np.allclose((f * w) @ f.T, np.eye(size), atol=1e-8)
    T = 2 * beta**2 * ((df * w) @ df.T + l * (l + 1) * (f * w / x**2) @ f.T)
    V = -2 * beta * Z * (f * w / x) @ f.T
    G0 = np.linalg.inv(E * np.eye(size) - T)
    G = np.linalg.inv(E * np.eye(size) - T - V)
    terms = [G0, G0 @ V @ G0, G0 @ V @ G0 @ V @ G0, G0 @ V @ G @ V @ G0]
    return np.array([m[0, 0] for m in terms]), G[0, 0], G0 @ V


# --- geometry of the map to the unit 3-sphere
def to_sphere(p, p0):
    a = p @ p + p0**2
    return np.append(2 * p0 * p, p0**2 - p @ p) / a


pa, pb, p0_test = np.array([0.3, -0.7, 1.1]), np.array([-0.4, 0.2, 0.9]), 1.25
a_a, a_b = pa @ pa + p0_test**2, pb @ pb + p0_test**2
chord2 = np.sum((to_sphere(pa, p0_test) - to_sphere(pb, p0_test))**2)
assert abs(chord2 - 4 * p0_test**2 * np.sum((pa - pb)**2) / (a_a * a_b)) < 1e-12
h = 1e-5
J = np.array([(to_sphere(pa + h * e, p0_test) - to_sphere(pa - h * e, p0_test))
              / (2 * h) for e in np.eye(3)])
assert abs(np.sqrt(np.linalg.det(J @ J.T)) / (2 * p0_test / a_a)**3 - 1) < 1e-7


# --- Poisson semigroup, projectors and eigenvalues 1/n on the sphere
def convolve(A, B, omega):
    chi, wc = gauss(80, 0, PI)
    c, w = gauss(80, -1, 1)
    chi = chi[:, None]
    inner = np.cos(chi) * np.cos(omega) + np.sin(chi) * np.sin(omega) * c
    return 2 * PI * np.sum(wc[:, None] * w * np.sin(chi)**2
                           * A(np.cos(chi)) * B(inner))


def poisson(r):
    return lambda c: (1 - r**2) / (2 * PI**2 * (1 - 2 * r * c + r**2)**2)


def projector(n):
    return lambda c: n * eval_chebyu(n - 1, c) / (2 * PI**2)


def chord_kernel(c):
    return 1 / (2 * PI**2 * (2 - 2 * c))


om = 0.9
assert abs(convolve(poisson(0.5), poisson(0.6), om)
           - poisson(0.3)(np.cos(om))) < 1e-9
series = sum(0.5**(n - 1) * projector(n)(np.cos(om)) for n in range(1, 70))
assert abs(series - poisson(0.5)(np.cos(om))) < 1e-12
for n in range(1, 5):
    value = projector(n)(np.cos(om))
    assert abs(convolve(chord_kernel, projector(n), om) - value / n) < 1e-9
    for m in range(1, 5):
        assert abs(convolve(projector(m), projector(n), om)
                   - (value if m == n else 0)) < 1e-9

# --- complex energy: wherever sigma is real it is positive
rng = np.random.default_rng(1)
k1, k2 = rng.uniform(0.1, 3, (2, 500))
w_c = k1 * k2 * np.exp(1j * rng.uniform(-3.0, 3.0, 500))
ratio = w_c / ((k1**2 + w_c) * (k2**2 + w_c))
assert np.all(np.abs(ratio.imag) < 1e-9 * np.abs(ratio)) and np.all(ratio.real > 0)

# --- every term against the coordinate-space resolvent
beta = 1.5
cases = [("attractive nu=0.8", 1, -0.78125, 0),
         ("repulsive nu=-0.8", -1, -0.78125, 0),
         ("continued nu=1.6", 1, -0.5 / 1.6**2, 1),
         ("continued nu=2.4", 1, -0.5 / 2.4**2, 2),
         ("complex energy", 1, -0.5 + 0.5j, 0)]
results, deviations = {}, {}
for name, Z, E, n_poles in cases:
    mom = momentum_terms(Z, E, beta, n_poles)
    worst, totals = 0, []
    for l in range(3):
        ref, total, G0V = resolvent_terms(Z, E, beta, l)
        worst = max(worst, np.max(np.abs(mom[l] / ref - 1)))
        sum_three = mom[l, 0] + mom[l, 1] + mom[l, 3]
        worst = max(worst, abs(sum_three / total - 1))
        totals.append(total)
        if name == "continued nu=1.6":
            ev = np.sort(np.linalg.eigvals(G0V).real)[::-1]
            assert np.allclose(ev[:2], [1.6 / (l + 1), 1.6 / (l + 2)], atol=1e-6)
            if l == 0:
                born_eigenvalues = ev[:2]
    assert worst < 1e-5, (name, worst)
    results[name], deviations[name] = (mom, totals), worst

# --- values at one pair of momenta
p, pp, cos_theta = 1.0, 0.5, 0.5
q2 = p**2 + pp**2 - 2 * p * pp * cos_theta


def point(Z, nu, n_poles):
    p0 = Z / nu
    a, ap = p**2 + p0**2, pp**2 + p0**2
    sigma = 4 * p0**2 * q2 / (a * ap)
    S = float(shell_sum(sigma, nu, n_poles))
    front = -8 * p0**3 * nu**2 / PI**2 / (a * ap)**2
    one = -2 * Z / (PI**2 * q2 * a * ap)
    return p0, a, ap, sigma, S, one, front * two_potential_sum(sigma), front * S


p0, a, ap, sigma, S, one, two, many = point(1, 0.8, 0)
E = -p0**2 / 2
literal = quad(lambda r: 1 / (q2 * r + a * ap * (1 - r)**2 / (4 * p0**2)),
               0, 1, weight='alg', wvar=(-0.8, 0))[0]
schwinger = (-1 / (2 * PI**2)) * 0.8 * literal / ((E - p**2/2) * (E - pp**2/2))
assert abs(schwinger / many - 1) < 1e-8
assert abs(float(shell_sum(sigma, 0.0, 0)) / two_potential_sum(sigma) - 1) < 1e-9
assert abs(float(shell_sum(sigma, 1.6, 1) - shell_sum(sigma, 1.6, 2))) < 1e-8
small = 1e-10
near = float(np.sqrt(small) * shell_sum(small, 0.8, 0))
assert abs(near - PI / 2) < 1e-3

# --- residue at the n = 2 level against explicit 2s and 2p functions
delta, residue = 1e-4, 0
for nu in (2 - delta, 2 + delta):
    residue += 0.5 * (-0.5 / nu**2 + 0.125) * point(1, nu, 2)[-1]


def radial(l, k):
    R = ((lambda r: (1 - r / 2) * np.exp(-r / 2) / np.sqrt(2)) if l == 0
         else (lambda r: r * np.exp(-r / 2) / np.sqrt(24)))
    return np.sqrt(2 / PI) * quad(lambda r: r * r * spherical_jn(l, k * r) * R(r),
                                  0, 90, limit=300)[0]


density = (radial(0, p) * radial(0, pp)
           + 3 * cos_theta * radial(1, p) * radial(1, pp)) / (4 * PI)
a2, ap2 = p**2 + 0.25, pp**2 + 0.25
cos_om = 1 - 0.5 * q2 / (a2 * ap2)
formula = 8 * 0.5**5 * 2 * (2 * cos_om) / (PI**2 * a2**2 * ap2**2)
assert abs(formula - density) < 1e-7
assert abs(residue - density) < 1e-5

# --- report
hartree_eV = constants.physical_constants['Hartree energy in eV'][0]
print(f"Z = 1, E = {E:.5f} hartree, p0 = {p0:.4f} a.u., nu = {1/p0:.3f}")
print(f"p = {p:.2f}, p' = {pp:.2f} a.u., cos(theta) = {cos_theta:.2f}")
print(f"q^2 = {q2:.4f}, a = {a:.4f}, a' = {ap:.4f} a.u.")
print(f"sigma = {sigma:.6f}, omega = {np.arccos(1 - sigma/2):.6f} rad")
print(f"S(0.8) = {S:.6f}, S(0) = {two_potential_sum(sigma):.6f}")
print(f"Schwinger rho integral = {literal:.6f} a.u.")
print(f"one-potential term  = {one:.6f} a.u.")
print(f"two-potential term  = {two:.6f} a.u.")
print(f"many-potential term = {many:.6f} a.u.")
print(f"many/one = {many/one:.4f}, two/many = {two/many:.4f}")
print(f"sqrt(sigma)*S at sigma=1e-10: {near:.6f}; pi/2 = {PI/2:.6f}")
print(f"source exponent beta = {beta:.2f} a.u.; averages in 1/hartree")
for name in ("attractive nu=0.8", "continued nu=2.4"):
    mom, totals = results[name]
    print(name)
    for l in range(3):
        z0, o1, t2, m = mom[l]
        print(f" l={l} zero {z0:.6f} one {o1:.6f} two {t2:.6f} many {m:.6f}")
        print(f"     sum {z0+o1+m:.6f} matrix resolvent {totals[l]:.6f}")
main = results["attractive nu=0.8"][0][0]
print(f"l=0 sum, nu=0.8: {(main[0]+main[1]+main[3])/hartree_eV:.6f} 1/eV")
print("largest relative deviation, momentum vs coordinate space:")
for name, dev in deviations.items():
    print(f" {name}: {dev:.1e}")
print(f"G0V eigenvalues, l=0, nu=1.6: {born_eigenvalues[0]:.6f}, "
      f"{born_eigenvalues[1]:.6f}")
sig16 = point(1, 1.6, 1)[3]
S16 = float(shell_sum(sig16, 1.6, 1))
pole16 = 1 / (1 - 1.6)
print(f"nu=1.6, same momenta: sigma = {sig16:.6f}, pole part {pole16:.6f}")
print(f" remaining integral {S16-pole16:.6f}, S(1.6) = {S16:.6f}")
print(f"n=2 residue {residue:.6f}, shell density {density:.6f} a.u.")
print("OK")
```

It prints:

```
Z = 1, E = -0.78125 hartree, p0 = 1.2500 a.u., nu = 0.800
p = 1.00, p' = 0.50 a.u., cos(theta) = 0.50
q^2 = 0.7500, a = 2.5625, a' = 1.8125 a.u.
sigma = 1.009251, omega = 1.052531 rad
S(0.8) = 5.452772, S(0) = 1.202435
Schwinger rho integral = 7.337624 a.u.
one-potential term  = -0.058174 a.u.
two-potential term  = -0.056478 a.u.
many-potential term = -0.256114 a.u.
many/one = 4.4026, two/many = 0.2205
sqrt(sigma)*S at sigma=1e-10: 1.570929; pi/2 = 1.570796
source exponent beta = 1.50 a.u.; averages in 1/hartree
attractive nu=0.8
 l=0 zero -0.710334 one -0.533364 two -0.412984 many -2.019993
     sum -3.263691 matrix resolvent -3.263691
 l=1 zero -0.647908 one -0.254404 two -0.100540 many -0.166854
     sum -1.069165 matrix resolvent -1.069165
 l=2 zero -0.616849 one -0.163505 two -0.043417 many -0.059147
     sum -0.839501 matrix resolvent -0.839501
continued nu=2.4
 l=0 zero -2.063457 one -4.635880 two -10.782290 many 9.012651
     sum 2.313313 matrix resolvent 2.313315
 l=1 zero -1.518849 one -1.502068 two -1.578316 many 4.392696
     sum 1.371779 matrix resolvent 1.371779
 l=2 zero -1.298741 one -0.777190 two -0.495489 many -1.799113
     sum -3.875044 matrix resolvent -3.875044
l=0 sum, nu=0.8: -0.119938 1/eV
largest relative deviation, momentum vs coordinate space:
 attractive nu=0.8: 6.7e-09
 repulsive nu=-0.8: 6.7e-09
 continued nu=1.6: 4.2e-08
 continued nu=2.4: 7.4e-07
 complex energy: 3.1e-06
G0V eigenvalues, l=0, nu=1.6: 1.600000, 0.800000
nu=1.6, same momenta: sigma = 1.315429, pole part -1.666667
 remaining integral 1.058124, S(1.6) = -0.608543
n=2 residue 0.103753, shell density 0.103753 a.u.
OK
```
